# Appendix: the longitudinal PAW optical matrix element

In the one-dimensional model crystal of section A.9, the all-electron overlap $\langle u_{c,k+q}|u_{vk}\rangle$ between the lowest conduction band and the valence band, divided by $q$, tends to $0.5481$ bohr as $q\to0$. A PAW description of the same crystal reproduces both band energies to six decimals. Yet the momentum matrix element of its smooth orbitals, divided by the gap, gives $0.3616$ bohr, and the $k$-derivative of the smooth conduction orbital, taken with the correct overlap operator, gives $0.6332$ bohr, which makes the oscillator strength 33 % too large. The missing $-0.0851$ bohr consists of two terms, one from the $k$-dependence of the projectors and one from the dipole moment of the augmentation density. Together the three terms form the longitudinal PAW expression derived below.

## A.1 Conventions

Hartree atomic units are used. Bloch states are $\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}$, normalised to one in a cell of volume $\Omega$, and brackets between periodic functions are cell integrals. Each atom at $\mathbf R$ carries a sphere; spheres do not overlap; $\mathbf s=\mathbf r-\mathbf R$. All-electron partial waves $\phi_i$ and pseudo partial waves $\tilde\phi_i$ coincide with their first derivatives on the sphere surface and beyond it, so $\delta_i=\phi_i-\tilde\phi_i$ vanishes outside. Projectors $p_i$ vanish outside and obey $\langle p_i|\tilde\phi_j\rangle=\delta_{ij}$ (Kronecker symbol). The PAW map is

$$\psi=T\tilde\psi,\qquad T=1+\sum_i|\delta_i\rangle\langle p_i| .$$

Double sums $\sum_{ij}$ run over pairs on the same atom and over the atoms of the cell. The one-centre quantities are

$$Q_{ij}(\mathbf r)=\phi_i^*\phi_j-\tilde\phi_i^*\tilde\phi_j,\qquad Q_{ij}=\int Q_{ij}(\mathbf r)\,d^3r,\qquad \boldsymbol\tau_{ij}=\int \mathbf s\,Q_{ij}(\mathbf r)\,d^3r .$$

Since $Q_{ij}(\mathbf r)^*=Q_{ji}(\mathbf r)$ and $\mathbf s$ is real, $Q$ and each component of $\boldsymbol\tau$ are Hermitian matrices.

## A.2 Why the pair density is needed

Take an insulator with spin-degenerate bands and a total potential energy $V_{\mathbf q}e^{i(\mathbf q\cdot\mathbf r-\omega t)}+\text{c.c.}$ Local fields are neglected, meaning that components of the potential at $\mathbf q+\mathbf G$ with $\mathbf G\neq0$ are dropped. Write a valence state as $e^{-i\varepsilon_vt}[\psi_{v\mathbf k}+\sum_c a_c e^{-i\omega t}\psi_{c,\mathbf k+\mathbf q}+\dots]$, where the dots stand for the part driven by the conjugate term. The time-dependent Schrödinger equation at first order, projected on $\psi_{c,\mathbf k+\mathbf q}$, gives $(\varepsilon_v+\omega-\varepsilon_c)a_c=V_{\mathbf q}M$ with

$$M(\mathbf q)=\langle\psi_{c,\mathbf k+\mathbf q}|e^{i\mathbf q\cdot\mathbf r}|\psi_{v\mathbf k}\rangle=\langle u_{c,\mathbf k+\mathbf q}|u_{v\mathbf k}\rangle .$$

The induced density contains $\psi_v^*a_c\psi_c e^{-i\omega t}$, whose Fourier component at $\mathbf q$ is $\Omega^{-1}a_c\langle\psi_v|e^{-i\mathbf q\cdot\mathbf r}|\psi_c\rangle=\Omega^{-1}a_cM^*$. With $\Delta=\varepsilon_c-\varepsilon_v$, adiabatic switching $\omega\to\omega+i\eta$, two spins and weights $\sum_{\mathbf k}w_{\mathbf k}=1$, the response $\chi_0=\delta n_{\mathbf q}/V_{\mathbf q}$ has the resonant part $\Omega^{-1}\sum2w_{\mathbf k}|M|^2/(\omega-\Delta+i\eta)$. The conjugate term has denominator $\omega+\Delta$ and no imaginary part for $\omega>0$. Poisson's equation gives $V_{\rm tot}=V_{\rm ext}+(4\pi/q^2)\chi_0V_{\rm tot}$, so $\epsilon=V_{\rm ext}/V_{\rm tot}=1-(4\pi/q^2)\chi_0$, and $\mathrm{Im}\,(x+i\eta)^{-1}=-\pi\delta(x)$ yields

$$\epsilon_2(\omega)=\frac{4\pi^2}{\Omega}\lim_{q\to0}\frac1{q^2}\sum_{\mathbf k vc}2w_{\mathbf k}\,|M(\mathbf q)|^2\,\delta(\varepsilon_c-\varepsilon_v-\omega).$$

The factor $1/q^2$ selects the term of $M$ linear in $\mathbf q$. With $M=\mathbf q\cdot\mathbf M'+O(q^2)$, the tensor $\epsilon_2^{\alpha\beta}$ follows by replacing $|M|^2/q^2$ with $M'_\alpha M'^*_\beta$. The field is parallel to $\mathbf q$, hence the name longitudinal. In a metal the intraband terms have $M(0)=1$ and need separate treatment; only pairs with $\varepsilon_c\neq\varepsilon_v$ at $\mathbf k$ are considered here.

## A.3 A local operator in PAW form

For a local operator $A$, expanding $T^\dagger AT$ gives four pieces:

$$T^\dagger AT=A+\sum_i|p_i\rangle\langle\delta_i|A+\sum_jA|\delta_j\rangle\langle p_j|+\sum_{ij}|p_i\rangle\langle\delta_i|A|\delta_j\rangle\langle p_j| .$$

In the last piece only same-site pairs survive, because $A$ is local and the $\delta_i$ of different atoms do not overlap. Let $\Pi=\sum_j|\tilde\phi_j\rangle\langle p_j|$ for the atom in question. Insert $1=\Pi+(1-\Pi)$ to the right of the second piece and $1=\Pi^\dagger+(1-\Pi^\dagger)$ to the left of the third. The parts with $\Pi$ combine with the fourth piece into $\sum_{ij}|p_i\rangle X_{ij}\langle p_j|$, where

$$X_{ij}=\langle\delta_i|A|\tilde\phi_j\rangle+\langle\tilde\phi_i|A|\delta_j\rangle+\langle\delta_i|A|\delta_j\rangle=\langle\phi_i|A|\phi_j\rangle-\langle\tilde\phi_i|A|\tilde\phi_j\rangle .$$

The last equality follows by writing $\phi=\tilde\phi+\delta$ on both sides of $\langle\phi_i|A|\phi_j\rangle$; the difference has support only in the sphere. What is left is the remainder

$$\mathcal R_A=\sum_i|p_i\rangle\langle\delta_i|A(1-\Pi)+\sum_j(1-\Pi^\dagger)A|\delta_j\rangle\langle p_j| .$$

It vanishes between functions that equal their one-centre expansions $\sum_j\tilde\phi_j\langle p_j|\tilde\psi\rangle$ inside the spheres. PAW drops $\mathcal R_A$ for every operator, including $A=1$, which defines the overlap $S=1+\sum|p_i\rangle Q_{ij}\langle p_j|$. Everything below is exact for the pair density defined without $\mathcal R_A$, whatever the partial-wave set. Agreement with the all-electron value is a separate matter, settled in A.7.

## A.4 The pair density and the site phases

For $A=e^{i\mathbf q\cdot\mathbf r}=e^{i\mathbf q\cdot\mathbf R}e^{i\mathbf q\cdot\mathbf s}$ the one-centre matrix is $X_{ij}=e^{i\mathbf q\cdot\mathbf R}Q_{ij}(\mathbf q)$ with $Q_{ij}(\mathbf q)=\int e^{i\mathbf q\cdot\mathbf s}Q_{ij}(\mathbf r)\,d^3r$. Define the projector acting on periodic parts,

$$p_{i\mathbf k}(\mathbf r)=e^{-i\mathbf k\cdot\mathbf s}p_i(\mathbf r),\qquad c_i^{n}(\mathbf k)=\langle p_{i\mathbf k}|\tilde u_{n\mathbf k}\rangle ,$$

repeated periodically over the lattice. Because $e^{i\mathbf k\cdot\mathbf r}=e^{i\mathbf k\cdot\mathbf R}e^{i\mathbf k\cdot\mathbf s}$, one has $\langle p_i|\tilde\psi_{n\mathbf k}\rangle=e^{i\mathbf k\cdot\mathbf R}c_i^n(\mathbf k)$. In the augmentation term of $M$ the bra contributes $e^{-i(\mathbf k+\mathbf q)\cdot\mathbf R}$, the operator $e^{i\mathbf q\cdot\mathbf R}$ and the ket $e^{i\mathbf k\cdot\mathbf R}$. The product is one, so

$$M(\mathbf q)=\langle\tilde u_{c,\mathbf k+\mathbf q}|\tilde u_{v\mathbf k}\rangle+\sum_{ij}\langle\tilde u_{c,\mathbf k+\mathbf q}|p_{i,\mathbf k+\mathbf q}\rangle\,Q_{ij}(\mathbf q)\,\langle p_{j\mathbf k}|\tilde u_{v\mathbf k}\rangle .\tag{1}$$

The same cancellation, $e^{-i\mathbf k\cdot\mathbf r}|p_i\rangle\langle p_j|e^{i\mathbf k\cdot\mathbf r}=|p_{i\mathbf k}\rangle\langle p_{j\mathbf k}|$, gives the operators for the periodic parts,

$$S_{\mathbf k}=1+\sum_{ij}|p_{i\mathbf k}\rangle Q_{ij}\langle p_{j\mathbf k}|,\qquad H_{\mathbf k}=\tfrac12(\mathbf k-i\nabla)^2+\tilde v+\sum_{ij}|p_{i\mathbf k}\rangle D_{ij}\langle p_{j\mathbf k}| ,$$

with $H_{\mathbf k}\tilde u_{n\mathbf k}=\varepsilon_{n\mathbf k}S_{\mathbf k}\tilde u_{n\mathbf k}$ and $\langle\tilde u_{n\mathbf k}|S_{\mathbf k}|\tilde u_{m\mathbf k}\rangle=\delta_{nm}$. The local potential $\tilde v$ and the Hermitian strengths $D_{ij}$ do not depend on $\mathbf k$.

## A.5 Expansion in $\mathbf q$

The vector $\mathbf q$ enters (1) in three places: the conduction orbital, the projector in the bra, and $Q_{ij}(\mathbf q)$. Let band $c$ be non-degenerate at $\mathbf k$, so that $\tilde u_{c\mathbf k}$ can be chosen differentiable, and write $\partial$ for $\nabla_{\mathbf k}$. The three expansions are

$$\tilde u_{c,\mathbf k+\mathbf q}=\tilde u_c+\mathbf q\cdot\partial\tilde u_c,\qquad p_{i,\mathbf k+\mathbf q}=p_{i\mathbf k}-i\,\mathbf q\cdot\mathbf s\,p_{i\mathbf k},\qquad Q_{ij}(\mathbf q)=Q_{ij}+i\,\mathbf q\cdot\boldsymbol\tau_{ij},$$

each up to $O(q^2)$; the second is the derivative of $e^{-i\mathbf k\cdot\mathbf s}$ and the third is $e^{i\mathbf q\cdot\mathbf s}\approx1+i\mathbf q\cdot\mathbf s$.

At order zero, (1) is $\langle\tilde u_c|\tilde u_v\rangle+\sum c_i^{c*}Q_{ij}c_j^v=\langle\tilde u_c|S_{\mathbf k}|\tilde u_v\rangle=0$. The cancellation needs the same $Q_{ij}$ in the pair density as in the eigenproblem. An implementation that uses a slightly different $Q_{ij}(\mathbf q\to0)$, for instance from another grid, leaves a constant in $M$ that $1/q^2$ turns into a divergence.

At order one, the orbital derivative appears in both terms of (1), and the two pieces join into $S_{\mathbf k}$:

$$\mathbf M'=\mathbf t_1+\mathbf t_2+\mathbf t_3,$$
$$\mathbf t_1=\langle\partial\tilde u_c|S_{\mathbf k}|\tilde u_v\rangle,\qquad \mathbf t_2=-i\sum_{ij}\langle\tilde u_c|\mathbf s|p_{i\mathbf k}\rangle Q_{ij}c_j^v,\qquad \mathbf t_3=i\sum_{ij}c_i^{c*}\boldsymbol\tau_{ij}c_j^v .\tag{2}$$

In $\mathbf t_2$ the projector stands in the ket of $\langle\tilde u_c|p_i\rangle$, so its factor $-i$ is not conjugated.

To write $\mathbf M'=\langle\boldsymbol\beta_c|\tilde u_v\rangle$, take the adjoint of everything to the left of $|\tilde u_v\rangle$. For $\mathbf t_2$ this is $+i\sum|p_{j\mathbf k}\rangle Q_{ij}^*\langle p_{i\mathbf k}|\mathbf s|\tilde u_c\rangle$; with $Q_{ij}^*=Q_{ji}$ and the labels exchanged it takes the form below. For $\mathbf t_3$ the factor $i$ becomes $-i$ and $\boldsymbol\tau_{ij}^*=\boldsymbol\tau_{ji}$. Thus

$$|\boldsymbol\beta_c\rangle=S_{\mathbf k}|\partial\tilde u_c\rangle+i\sum_{ij}|p_{i\mathbf k}\rangle Q_{ij}\langle p_{j\mathbf k}|(\mathbf r-\mathbf R)|\tilde u_c\rangle-i\sum_{ij}|p_{i\mathbf k}\rangle\boldsymbol\tau_{ij}\langle p_{j\mathbf k}|\tilde u_c\rangle .\tag{3}$$

One vector $\boldsymbol\beta_c$ per band and direction then gives all transitions by plain scalar products. The position operator appears only next to a localised projector, so it is well defined in the crystal.

Two invariances guard against errors. If $\tilde u_{c\mathbf k}\to e^{i\theta(\mathbf k)}\tilde u_{c\mathbf k}$, then $\langle\partial\tilde u_c|\to e^{-i\theta}(\langle\partial\tilde u_c|-i\,\partial\theta\langle\tilde u_c|)$, and the extra piece of $\mathbf t_1$ is proportional to $\langle\tilde u_c|S|\tilde u_v\rangle=0$. Only the overall phase $e^{-i\theta(\mathbf k)}$ remains, and it drops out of $|M|^2$. Second, if the projector phase is referred to the cell origin, $p_{i\mathbf k}\to e^{-i\mathbf k\cdot\mathbf r}p_i$, then $\mathbf s\to\mathbf s+\mathbf R$ in both $\mathbf t_2$ and $\boldsymbol\tau$; $\mathbf t_2$ gains $-i\mathbf R\sum c_i^{c*}Q_{ij}c_j^v$ and $\mathbf t_3$ gains the opposite. Only the sum $\mathbf t_2+\mathbf t_3$ is independent of this choice. Using one origin for the projector derivative and the other for $\boldsymbol\tau$ leaves an error proportional to $\mathbf R$, which vanishes for an atom at the origin and so escapes the simplest test cells.

## A.6 The orbital derivative

Differentiating $(H_{\mathbf k}-\varepsilon_cS_{\mathbf k})\tilde u_c=0$ gives the Sternheimer equation

$$(H-\varepsilon_cS)|\partial\tilde u_c\rangle=-(\partial H-\varepsilon_c\,\partial S-\partial\varepsilon_c\,S)|\tilde u_c\rangle,\tag{4}$$

$$\partial H=\mathbf k-i\nabla+\sum_{ij}\big(|\partial p_i\rangle D_{ij}\langle p_j|+|p_i\rangle D_{ij}\langle\partial p_j|\big),$$

and $\partial S$ is the same sum with $Q_{ij}$ for $D_{ij}$ and no kinetic part. Projecting (4) on $\tilde u_c$ annuls the left side and gives $\partial\varepsilon_c=\langle\tilde u_c|\partial H-\varepsilon_c\partial S|\tilde u_c\rangle$. The operator on the left is singular along $\tilde u_c$. The derivative of the normalisation fixes $\mathrm{Re}\langle\tilde u_c|S|\partial\tilde u_c\rangle=-\tfrac12\langle\tilde u_c|\partial S|\tilde u_c\rangle$, and the imaginary part is the free gauge; neither affects $\mathbf t_1$.

Projecting (4) on $\tilde u_v$ and using $\langle\tilde u_v|H=\varepsilon_v\langle\tilde u_v|S$ gives $(\varepsilon_v-\varepsilon_c)\langle\tilde u_v|S|\partial\tilde u_c\rangle=-\langle\tilde u_v|\partial H-\varepsilon_c\partial S|\tilde u_c\rangle$; the $\partial\varepsilon_c$ term drops by orthogonality. Dividing and conjugating, with $\partial H$ and $\partial S$ Hermitian,

$$\mathbf t_1=\frac{\langle\tilde u_c|\partial H-\varepsilon_c\,\partial S|\tilde u_v\rangle}{\varepsilon_c-\varepsilon_v}.\tag{5}$$

The energy multiplying $\partial S$ is that of the differentiated band. Define $\mathbf d_i^n=\langle\partial p_i|\tilde u_n\rangle=i\langle p_{i\mathbf k}|\mathbf s|\tilde u_n\rangle$, so that $\mathbf t_2=\sum\mathbf d_i^{c*}Q_{ij}c_j^v$. Bringing $\mathbf t_2$ over the denominator $\Delta$ changes $D-\varepsilon_cQ$ into $D-\varepsilon_cQ+\Delta Q=D-\varepsilon_vQ$ in the term containing $\mathbf d^{c*}$:

$$\mathbf M'=\frac{\langle\tilde u_c|\mathbf k-i\nabla|\tilde u_v\rangle+\sum\mathbf d_i^{c*}(D-\varepsilon_vQ)_{ij}c_j^v+\sum c_i^{c*}(D-\varepsilon_cQ)_{ij}\mathbf d_j^v}{\varepsilon_c-\varepsilon_v}+i\sum c_i^{c*}\boldsymbol\tau_{ij}c_j^v .\tag{6}$$

Equation (6) needs only the two states at $\mathbf k$. Exchanging $c$ and $v$ and conjugating maps the numerator onto itself, reverses the denominator and reverses $i$, so $\mathbf M'_{cv}=-\mathbf M'^{\,*}_{vc}$. This is the PAW form of $\partial\langle u_c|u_v\rangle=0$. It fails if $\mathbf t_2$ is omitted or has the wrong sign, but $\mathbf t_3$ satisfies it alone, so it cannot detect a missing or mis-signed dipole term.

If band $c$ is degenerate at $\mathbf k$, the states at $\mathbf k+\mathbf q$ tend to a combination of the multiplet that depends on the direction $\hat{\mathbf q}$. Along a fixed ray they are differentiable, the projection on $\tilde u_v$ goes through unchanged, and (6) holds for that combination. Since (6) is antilinear in $\tilde u_c$ at fixed $\varepsilon_c$, the sum of $|\hat{\mathbf q}\cdot\mathbf M'|^2$ over the multiplet is invariant under the unitary mixing, and any orthonormal basis may be used. As $\Delta\to0$ the range of $q$ in which the linear term dominates shrinks with $\Delta$.

When $Q_{ij}=0$, $\mathbf t_2$ vanishes and (5) becomes the velocity matrix element over the gap, with $\partial H=\mathbf k-i\nabla+i[V_{\rm nl},\mathbf r]$, because $\partial(e^{-i\mathbf k\cdot\mathbf r}Ve^{i\mathbf k\cdot\mathbf r})=e^{-i\mathbf k\cdot\mathbf r}\,i[V,\mathbf r]\,e^{i\mathbf k\cdot\mathbf r}$. This is the norm-conserving formula. Norm conservation does not make $\boldsymbol\tau$ vanish, so that formula omits $\mathbf t_3$.

The longitudinal PAW matrix element has been derived as the sum of an orbital, a projector and a dipole term, and equation (6) gives it from the two states at $\mathbf k$ alone. What remains is to relate it to the all-electron and transverse forms, give the three-dimensional ingredients, and test it on the one-dimensional crystal.

Numbers in the example were calculated in double precision.
